# The squared 3j symbol with zero projections at large angular momenta: a program that tests the result

```python
# Semiclassical limit of W = (l1 l2 l3; 0 0 0)^2 for even l1+l2+l3 = 2g.
# L_i = l_i+1/2, s = (L1+L2+L3)/2, x_i = s-L_i, A = sqrt(s x1 x2 x3) = triangle area.
# Claim: R = 2 pi A W = F(s)F(x1)F(x2)F(x3), F(x) = sqrt(x) Gamma(x+1/4)/Gamma(x+3/4),
#   -ln F(x) = (1/2) int_0^inf exp(-x t)(1 - sech(t/4)) dt/t,
#   S2/64 - 5 S4/2048 <= -ln R <= S2/64,  S_n = s^-n + sum_i x_i^-n.
# R -> 1 only when all x_i grow. Reference values of W come from the Racah sum (exact),
# Legendre quadrature and diagonalization of L^2.
# Example: <j' 0| V P_lambda |j 0> for a model linear rotor.
from fractions import Fraction as Fr
from functools import lru_cache
from math import factorial as fac, comb
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.linalg import eigh, expm
from scipy.special import eval_legendre
from sympy.physics.wigner import wigner_3j

mp.mp.dps = 30

@lru_cache(None)
def racah(l1, l2, l3):
    if min(l1, l2, l3) < 0 or l3 > l1 + l2 or l3 < abs(l1 - l2):
        return Fr(0)
    total = Fr(0)
    for k in range(max(0, l2 - l3, l1 - l3), min(l1 + l2 - l3, l1, l2) + 1):
        total += Fr((-1) ** k, fac(k) * fac(l1 + l2 - l3 - k) * fac(l1 - k) * fac(l2 - k)
                    * fac(l3 - l2 + k) * fac(l3 - l1 + k))
    delta = Fr(fac(l1 + l2 - l3) * fac(l1 - l2 + l3) * fac(l2 + l3 - l1), fac(l1 + l2 + l3 + 1))
    return delta * (fac(l1) * fac(l2) * fac(l3)) ** 2 * total ** 2

def closed(l1, l2, l3):
    g = (l1 + l2 + l3) // 2
    B = lambda n: comb(2 * n, n)
    return Fr(B(g - l1) * B(g - l2) * B(g - l3), (2 * g + 1) * B(g))

nodes, weights = np.polynomial.legendre.leggauss(60)
def quad_W(l1, l2, l3):
    return 0.5 * np.sum(weights * eval_legendre(l1, nodes) * eval_legendre(l2, nodes)
                        * eval_legendre(l3, nodes))

def cg2_by_diagonalization(l1, l2):
    mmax = min(l1, l2)
    m = np.arange(-mmax, mmax + 1.0)
    mat = np.diag(l1 * (l1 + 1) + l2 * (l2 + 1) - 2 * m ** 2)
    mm = m[:-1] * (m[:-1] + 1)
    off = np.sqrt((l1 * (l1 + 1) - mm) * (l2 * (l2 + 1) - mm))
    val, vec = eigh(mat + np.diag(off, 1) + np.diag(off, -1))
    return {int(round(np.sqrt(e + 0.25) - 0.5)): vec[mmax, i] ** 2 for i, e in enumerate(val)}

tomp = lambda fr: mp.mpf(fr.numerator) / fr.denominator

@lru_cache(None)
def F(x):
    return mp.sqrt(x) * mp.gamma(x + mp.mpf(1) / 4) / mp.gamma(x + mp.mpf(3) / 4)

def geometry(l1, l2, l3):
    L = [l + mp.mpf(1) / 2 for l in (l1, l2, l3)]
    s = sum(L) / 2
    xs = [s] + [s - a for a in L]
    return xs, mp.sqrt(mp.fprod(xs)), sum(x ** -2 for x in xs), sum(x ** -4 for x in xs)

def ratio(l1, l2, l3):
    return 2 * mp.pi * geometry(l1, l2, l3)[1] * tomp(racah(l1, l2, l3))

# reference routine against sympy
for t in [(1, 1, 2), (3, 4, 5), (3, 6, 3), (7, 8, 9), (2, 2, 3)]:
    w2 = racah(*t)
    assert sp.simplify(wigner_3j(*t, 0, 0, 0) ** 2 - sp.Rational(w2.numerator, w2.denominator)) == 0

# d^l_00(beta) = P_l(cos beta), from exp(-i beta L_y)
for l in (1, 4, 9):
    m = np.arange(-l, l)
    Lp = np.diag(np.sqrt(l * (l + 1.0) - m * (m + 1.0)), -1)
    assert abs(expm(-1.1 * (Lp - Lp.T) / 2)[l, l] - eval_legendre(l, np.cos(1.1))) < 1e-12

# Clebsch-Gordan definition = Legendre integral = Racah sum, odd sums included
for l1, l2 in [(3, 5), (20, 10), (14, 14)]:
    for l3, c2 in cg2_by_diagonalization(l1, l2).items():
        assert abs(c2 / (2 * l3 + 1) - quad_W(l1, l2, l3)) < 1e-12
        assert abs(quad_W(l1, l2, l3) - float(racah(l1, l2, l3))) < 1e-13
        if (l1 + l2 + l3) % 2:
            assert c2 < 1e-20

# recurrence from moving the factor x, on exact values
for p in range(8):
    for q in range(8):
        for r in range(8):
            left = ((p + 1) * racah(p + 1, q, r) + p * racah(p - 1, q, r)) / (2 * p + 1)
            right = ((q + 1) * racah(p, q + 1, r) + q * racah(p, q - 1, r)) / (2 * q + 1)
            assert left == right

# the closed form obeys the recurrence: reduced left side is a symmetric polynomial
u, v, w = sp.symbols('u v w', positive=True)
sig = u + v + w
down = lambda z: ((z + 1) / 2) / (2 * z)      # B(n-1)/B(n) with z = 2n-1
pp, gg = (v + w) / 2, (sig + 1) / 2
lhs = ((pp + 1) * down(u) + pp * 2 * (2 * gg + 1) / gg * down(v) * down(w)) / (2 * pp + 1)
H_raw = ((v + w + 2) * (u + 1) * v * w * (sig + 1)
         + (sig + 2) * (w + 1) * (v + w) * (v + 1) * u) / (v + w + 1)
H = (sig + 2) * (2 * u * v * w + u * v + v * w + w * u) - u * v * w
assert sp.cancel(sp.together(8 * u * v * w * (sig + 1) * lhs - H_raw)) == 0
assert sp.cancel(sp.together(H_raw - H)) == 0

# sech inequalities, integral form of F, bounds and monotonicity of F
for k in range(1, 200):
    y = mp.mpf(k) / 20
    assert y ** 2 / 2 - 5 * y ** 4 / 24 < 1 - mp.sech(y) < y ** 2 / 2
for x in map(mp.mpf, (0.25, 0.75, 3.25, 27.75)):
    integral = mp.quad(lambda t: mp.exp(-x * t) * mp.sinh(t / 8) ** 2 / (mp.cosh(t / 4) * t),
                       [0, 1 / x, 5 / x, 20 / x, 100 / x])
    assert abs(integral + mp.log(F(x))) < 1e-18
grid = [mp.mpf(k) / 4 for k in range(1, 300)]
for a, b in zip(grid, grid[1:]):
    assert F(a) < F(b) < 1
    assert 1 / (64 * a ** 2) - 5 / (2048 * a ** 4) < -mp.log(F(a)) < 1 / (64 * a ** 2)

# scan over all even triples
count, lowest = 0, (mp.mpf(2), None)
for l1 in range(23):
    for l2 in range(l1, 23):
        for l3 in range(l2, min(22, l1 + l2) + 1):
            if (l1 + l2 + l3) % 2:
                continue
            assert closed(l1, l2, l3) == racah(l1, l2, l3)
            xs, A, S2, S4 = geometry(l1, l2, l3)
            R = ratio(l1, l2, l3)
            assert abs(R - mp.fprod(F(x) for x in xs)) < 1e-24
            assert R < 1 and S2 / 64 - 5 * S4 / 2048 < -mp.log(R) < S2 / 64
            if R < lowest[0]:
                lowest = (R, (l1, l2, l3))
            count += 1
assert lowest[1] == (0, 0, 0) and abs(lowest[0] - mp.pi * mp.sqrt(3) / 8) < 1e-24
print(f"even triples scanned (l <= 22): {count}; smallest R = {float(lowest[0]):.6f} at {lowest[1]}")
print("F(1/4), F(5/4), F(9/4), F(13/4) = "
      + ", ".join(f"{float(F(n + mp.mpf(1) / 4)):.6f}" for n in range(4)))

# edges; residual size is set by the remaining large x_i ~ 100
R_str, R_zero = ratio(100, 100, 200), ratio(100, 100, 0)
assert abs(R_str - mp.sqrt(mp.pi) / 2) < 1e-5 and abs(R_zero - mp.pi / 4) < 1e-5
print(f"R(100,100,200) = {float(R_str):.6f}; sqrt(pi)/2 = {np.sqrt(np.pi) / 2:.6f}")
print(f"R(100,100,0) = {float(R_zero):.6f}; pi/4 = {np.pi / 4:.6f}")

# equilateral scaling, and the same with unshifted sides l
print(f"equilateral (l,l,l), all dimensionless; 7/36 = {7 / 36:.6f}")
print("l, W, 1/(2piA), 1-R, (1-R)L^2, 1-R with sides l, that times l")
for l in (2, 10, 20, 40, 80, 160):
    L = l + 0.5
    err = float(1 - ratio(l, l, l))
    err0 = float(1 - 2 * mp.pi * mp.sqrt(3) / 4 * l ** 2 * tomp(racah(l, l, l)))
    assert abs(err * L ** 2 - 7 / 36) < 0.15 / L ** 2
    assert abs(err0 * l - 1) < 1.0 / l
    est = float(1 / (2 * mp.pi * geometry(l, l, l)[1]))
    print(f"{l:4d} {float(racah(l, l, l)):.6e} {est:.6e} {err:.4e} {err * L ** 2:.6f}"
          f" {err0:.4e} {err0 * l:.4f}")

# worked example
V, lam, j = 0.010, 10, 20
print(f"model rotor: V = {V:.3f} eV, lambda = {lam}, j = {j}")
for jp in (24, 30):
    xs, A, S2, S4 = geometry(j, lam, jp)
    L1, L2, L3 = j + 0.5, lam + 0.5, jp + 0.5
    phi0 = np.arccos((L3 ** 2 - L1 ** 2 - L2 ** 2) / (2 * L1 * L2))
    assert abs(0.5 * L1 * L2 * np.sin(phi0) / float(A) - 1) < 1e-12
    yj = np.sqrt(L1) * eval_legendre(j, nodes)
    yjp = np.sqrt(L3) * eval_legendre(jp, nodes)
    assert abs(np.sum(weights * yj ** 2) - 1) < 1e-12
    me = V * np.sum(weights * yj * eval_legendre(lam, nodes) * yjp)
    me_est = V * np.sqrt(L1 * L3) / (np.pi * float(A))
    R = ratio(j, lam, jp)
    assert abs(me / me_est - float(R)) < 1e-11
    W = float(racah(j, lam, jp))
    est = float(1 / (2 * mp.pi * A))
    improved = est * float(mp.exp(-S2 / 64))
    assert improved < W < est
    print(f"--- j' = {jp}: sides {L1}, {L2}, {L3}; g = {(j + lam + jp) // 2}")
    print("s, x1, x2, x3 = " + ", ".join(f"{float(x):.2f}" for x in xs) + f"; A = {float(A):.4f}")
    print("F(s), F(x1), F(x2), F(x3) = " + ", ".join(f"{float(F(x)):.7f}" for x in xs))
    print(f"W exact = {W:.7e}; 1/(2piA) = {est:.7e}; improved = {improved:.7e}")
    print(f"R = {float(R):.7f}; 1-R = {float(1 - R):.5e}; -ln R = {float(-mp.log(R)):.5e}")
    print(f"S2 = {float(S2):.6f}; S4 = {float(S4):.6f}")
    print(f"bounds on -ln R: {float(S2 / 64 - 5 * S4 / 2048):.5e} to {float(S2 / 64):.5e}")
    print(f"sqrt(L_j L_j') = {np.sqrt(L1 * L3):.5f}")
    print(f"matrix element: exact {me:.6e} eV; estimate {me_est:.6e} eV")

print("j', min x_i, W, 1/(2piA), 1-R, S2/64 (dimensionless)")
sum_exact, sum_est = Fr(0), 0.0
for jp in range(j - lam, j + lam + 1, 2):
    xs, A, S2, S4 = geometry(j, lam, jp)
    est = float(1 / (2 * mp.pi * A))
    sum_exact += (2 * jp + 1) * racah(j, lam, jp)
    sum_est += (2 * jp + 1) * est
    print(f"{jp:3d} {float(min(xs)):.2f} {float(racah(j, lam, jp)):.6e} {est:.6e}"
          f" {float(1 - ratio(j, lam, jp)):.4e} {float(S2 / 64):.4e}")
assert sum_exact == 1
print(f"sum (2j'+1) W: exact {float(sum_exact):.6f}; estimate {sum_est:.6f}")

# classical model: count uniformly spaced relative angles
L1, L2, L3 = j + 0.5, lam + 0.5, 24.5
n = 2000000
phi = (np.arange(n) + 0.5) * np.pi / n
length = np.sqrt(L1 ** 2 + L2 ** 2 + 2 * L1 * L2 * np.cos(phi))
dens_count = np.mean(np.abs(length - L3) < 0.05) / 0.1
dens = L3 / (2 * np.pi * float(geometry(j, lam, 24)[1]))
assert abs(dens_count / dens - 1) < 1e-3      # finite bin and finite count
bin2 = np.mean(np.abs(length - L3) < 1.0)
cg2 = cg2_by_diagonalization(j, lam)[24]
assert abs(bin2 / cg2 - 1) < 0.02             # curvature of the density over a bin of width 2
print(f"classical density at L3 = {L3}: counted {dens_count:.5f}; L3/(2piA) = {dens:.5f} per hbar")
print(f"probability of j'=24: quantum {cg2:.5f}; 2*density {2 * dens:.5f}; bin of width 2 {bin2:.5f}")
print("every check passed")
```

Output:

```
even triples scanned (l <= 22): 650; smallest R = 0.680175 at (0, 0, 0)
F(1/4), F(5/4), F(9/4), F(13/4) = 0.886227, 0.990832, 0.997005, 0.998543
R(100,100,200) = 0.886224; sqrt(pi)/2 = 0.886227
R(100,100,0) = 0.785396; pi/4 = 0.785398
equilateral (l,l,l), all dimensionless; 7/36 = 0.194444
l, W, 1/(2piA), 1-R, (1-R)L^2, 1-R with sides l, that times l
   2 5.714286e-02 5.880842e-02 2.8322e-02 0.177011 3.7813e-01 0.7563
  10 3.327967e-03 3.333810e-03 1.7526e-03 0.193227 9.4560e-02 0.9456
  20 8.742006e-04 8.746046e-04 4.6192e-04 0.194121 4.8625e-02 0.9725
  40 2.240567e-04 2.240833e-04 1.1849e-04 0.194361 2.4655e-02 0.9862
  80 5.671719e-05 5.671889e-05 3.0002e-05 0.194423 1.2413e-02 0.9931
 160 1.426810e-05 1.426821e-05 7.5480e-06 0.194439 6.2283e-03 0.9965
model rotor: V = 0.010 eV, lambda = 10, j = 20
--- j' = 24: sides 20.5, 10.5, 24.5; g = 27
s, x1, x2, x3 = 27.75, 7.25, 17.25, 3.25; A = 106.2030
F(s), F(x1), F(x2), F(x3) = 0.9999797, 0.9997037, 0.9999475, 0.9985427
W exact = 1.4958558e-03; 1/(2piA) = 1.4985920e-03; improved = 1.4958231e-03
R = 0.9981741; 1-R = 1.82586e-03; -ln R = 1.82753e-03
S2 = 0.118359; S4 = 0.009338
bounds on -ln R: 1.82656e-03 to 1.84936e-03
sqrt(L_j L_j') = 22.41093
matrix element: exact 6.704705e-04 eV; estimate 6.716969e-04 eV
--- j' = 30: sides 20.5, 10.5, 30.5; g = 30
s, x1, x2, x3 = 30.75, 10.25, 20.25, 0.25; A = 39.9454
F(s), F(x1), F(x2), F(x3) = 0.9999835, 0.9998515, 0.9999619, 0.8862269
W exact = 3.5302857e-03; 1/(2piA) = 3.9843100e-03; improved = 3.1023528e-03
R = 0.8860469; 1-R = 1.13953e-01; -ln R = 1.20985e-01
S2 = 16.013014; S4 = 256.000098
bounds on -ln R: -3.74797e-01 to 2.50203e-01
sqrt(L_j L_j') = 25.00500
matrix element: exact 1.765496e-03 eV; estimate 1.992553e-03 eV
j', min x_i, W, 1/(2piA), 1-R, S2/64 (dimensionless)
 10 0.25 6.039728e-03 6.817375e-03 1.1407e-01 2.5033e-01
 12 1.25 2.963748e-03 2.992184e-03 9.5036e-03 1.0339e-02
 14 2.25 2.205377e-03 2.212805e-03 3.3568e-03 3.4503e-03
 16 3.25 1.844833e-03 1.848288e-03 1.8696e-03 1.8933e-03
 18 4.25 1.642104e-03 1.644336e-03 1.3577e-03 1.3675e-03
 20 5.25 1.527947e-03 1.529809e-03 1.2174e-03 1.2245e-03
 22 4.25 1.479164e-03 1.481143e-03 1.3363e-03 1.3461e-03
 24 3.25 1.495856e-03 1.498592e-03 1.8259e-03 1.8494e-03
 26 2.25 1.607389e-03 1.612692e-03 3.2886e-03 3.3818e-03
 28 1.25 1.937449e-03 1.955849e-03 9.4080e-03 1.0242e-02
 30 0.25 3.530286e-03 3.984310e-03 1.1395e-01 2.5020e-01
sum (2j'+1) W: exact 1.000000; estimate 1.046778
classical density at L3 = 24.5: counted 0.03671; L3/(2piA) = 0.03672 per hbar
probability of j'=24: quantum 0.07330; 2*density 0.07343; bin of width 2 0.07364
every check passed
```
